# Pair separation and the intensity maximum in donor-acceptor luminescence: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: in a random crystal the donor-acceptor emission band has
# one maximum, at the separation r that solves
#     n/r - 3 r^2/R^3 = (2/a) G/(G + W(r)),   W(r) = W0 exp(-2 r/a),
# n = 2 for emission per unit separation, n = 4 per unit photon energy.
# a: donor Bohr radius, R: radius of the sphere holding one acceptor on average,
# G: inverse mean time to refill a pair after a photon, W: recombination rate.
# Donors are dilute probes; each recombines with its nearest acceptor.
# Lengths in nm, energies in eV, rates in 1/s unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.spatial import cKDTree

# Rough typical values for cubic SiC with N donors and Al acceptors
lattice, eps_r, gap = 0.436, 9.7, 2.39
E_D, E_A = 0.054, 0.25
W0 = 1e6
N_A_cm3, N_D_cm3 = 3e17, 1e16
G_main = 100.0
m_long, m_trans = 0.68, 0.25
capture_cm3_s = 1e-7
phonon_min = 0.045
T_use = 10.0

coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9
a_don = coulomb / (2 * E_D)
a_acc = coulomb / (2 * E_A)
r_bound = coulomb / (E_D + E_A)
E_far = gap - E_D - E_A


def sphere_radius(density_cm3):
    return (3 / (4 * np.pi * density_cm3 * 1e-21)) ** (1 / 3)


R_acc = sphere_radius(N_A_cm3)


def recomb(r, a=a_don):
    return W0 * np.exp(-2 * r / a)


def photon_rate(W, G):
    return G * W / (G + W)


def pair_density(r, R=R_acc):
    return 3 * r**2 / R**3 * np.exp(-(r / R) ** 3)


def peak(n, G, R=R_acc, a=a_don):
    def slope(r):
        return n / r - 3 * r**2 / R**3 - 2 / a * G / (G + recomb(r, a))
    return brentq(slope, 1e-3, 1.2 * R)


# ---- Overlap of two 1s envelopes: quadrature against its long-range form
alpha, beta = 1 / a_don, 1 / a_acc
overlap_len = 4 * alpha / (beta**2 - alpha**2)
xs, ws = np.polynomial.legendre.leggauss(240)
mu, wmu = np.polynomial.legendre.leggauss(100)
s_nodes, s_weights = 5 * (xs + 1), 5 * ws
for r in (4.0, 6.0, 8.0):
    dist = np.sqrt(r**2 + s_nodes[:, None]**2 - 2 * r * s_nodes[:, None] * mu)
    inner = np.exp(-alpha * dist) @ wmu
    direct = 2 * np.pi * np.sum(
        s_weights * s_nodes**2 * np.exp(-beta * s_nodes) * inner)
    tail = (8 * np.pi * beta / (beta**2 - alpha**2)**2
            * np.exp(-alpha * r) * (1 - overlap_len / r))
    assert abs(direct / tail - 1) < 2e-3

# ---- Exact lattice shells of acceptor sites around a donor (quarter cells)
idx = np.arange(-25, 25)
i, j, k = np.meshgrid(idx, idx, idx, indexing="ij")
even = (i + j + k) % 2 == 0
q = ((2 * i + 1)**2 + (2 * j + 1)**2 + (2 * k + 1)**2)[even]
q = q[q <= 46**2]
shell_q, shell_sites = np.unique(q, return_counts=True)
shell_r = lattice / 4 * np.sqrt(shell_q)
outer = shell_r > 5
mean_ratio = np.mean(shell_sites[outer]
                     / (4 * np.pi * shell_r[outer] / lattice))
assert abs(mean_ratio - 1) < 0.02
site_density = 4 / lattice**3
occupied = N_A_cm3 * 1e-21 / site_density
for r in (3.0, 6.0, 9.0):
    none_inside = (1 - occupied) ** shell_sites[shell_r < r].sum()
    assert abs(none_inside - np.exp(-(r / R_acc)**3)) < 0.01

# ---- Random crystal: nearest acceptors, then photons counted one by one
rng = np.random.default_rng(7)
n_acc, n_don = 60000, 400000
cells = int(round((n_acc / (N_A_cm3 * 1e-21)) ** (1 / 3) / lattice))
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])


def random_sites(count):
    return (rng.integers(0, cells, (count, 3))
            + basis[rng.integers(0, 4, count)])


tree = cKDTree(random_sites(n_acc), boxsize=cells)
neighbours = tree.query(random_sites(n_don) + 0.25, k=6)[0] * lattice
nearest = neighbours[:, 0]


def count_photons(G, start=10.0, stop=25.0):
    # refilling takes two successive captures with total mean time 1/G
    W = recomb(nearest)
    clock = np.zeros(n_don)
    photons = np.zeros(n_don)
    while clock.min() < stop / G:
        clock += rng.gamma(2.0, 0.5 / G, n_don)
        clock += rng.exponential(1.0, n_don) / W
        photons += (clock > start / G) & (clock < stop / G)
    return photons, (stop - start) / G


edges = np.arange(0.010, 0.0941, 0.004)
centres = 0.5 * (edges[1:] + edges[:-1])
for G in (G_main, 10 * G_main):
    photons, window = count_photons(G)
    seen = np.histogram(coulomb / nearest, bins=edges, weights=photons)[0]
    expected = np.array([
        quad(lambda r: pair_density(r) * photon_rate(recomb(r), G),
             coulomb / hi, coulomb / lo)[0]
        for lo, hi in zip(edges[:-1], edges[1:])]) * n_don * window
    # tolerance covers counting noise and the graininess of lattice shells
    assert np.max(abs(seen - expected)) < 0.06 * expected.max()
    assert abs(centres[np.argmax(seen)] - coulomb / peak(4, G)) < 0.005
    if G == G_main:
        near = nearest < 3
        far = (nearest > 7.5) & (nearest < 8.5)
        near_per_pair = photons[near].mean() / window
        far_per_pair = photons[far].mean() / window
        near_share = photons[near].sum() / photons.sum()
        assert near_per_pair > 5 * far_per_pair
        assert near_share < 0.2

# ---- Peak condition against numerically differentiated cumulative emission
grid = np.linspace(0.5, 30, 29501)


def spectra(W, G, R=R_acc):
    per_r = pair_density(grid, R) * photon_rate(W, G)
    total = cumulative_trapezoid(per_r, grid, initial=0)
    return per_r, -np.gradient(total, coulomb / grid)


def grid_peaks(W, G, R=R_acc):
    return [grid[np.argmax(s)] for s in spectra(W, G, R)]


sweep = [1.0, 1e2, 1e4, 1e6, 1e8]
found = []
for G in sweep:
    pair = grid_peaks(recomb(grid), G)
    found.append(pair)
    assert abs(pair[0] - peak(2, G)) < 0.005
    assert abs(pair[1] - peak(4, G)) < 0.005
    per_r = spectra(recomb(grid), G)[0]
    for curve in (per_r, per_r * grid**2):
        turns = np.sum(np.diff(np.sign(np.diff(curve))) != 0)
        assert turns <= 2 and np.sum(
            (curve[1:-1] > curve[:-2]) & (curve[1:-1] > curve[2:])) == 1
assert np.all(np.diff(np.array(found), axis=0) < 0)
weak = grid_peaks(recomb(grid), 1e-9)
strong = grid_peaks(recomb(grid), 1e13, sphere_radius(1e12))
for n, low, high in zip((2, 4), weak, strong):
    assert abs(low - R_acc * (n / 3) ** (1 / 3)) < 0.01
    assert abs(high - n * a_don / 2) < 0.01

# ---- Strongest single shell among pairs that bind both carriers
allowed = shell_r > r_bound


def strongest_shell(G):
    light = shell_sites * photon_rate(recomb(shell_r), G) * allowed
    light = light * np.exp(-(shell_r / R_acc)**3)
    best = np.argmax(light)
    return shell_r[best], shell_sites[best]


line_main, line_sat = strongest_shell(G_main), strongest_shell(1e9)
assert line_sat[0] < strong[0]

# ---- Size of neglected effects
r_peak, r_sep = peak(4, G_main), peak(2, G_main)
W_all = recomb(neighbours)
W_sum = W_all.sum(axis=1)
light_all = photon_rate(W_sum, G_main)
light_one = photon_rate(W_all[:, 0], G_main)
other_share = np.sum(light_all * (1 - W_all[:, 0] / W_sum)) / light_all.sum()
shift_one = np.sum(light_one * coulomb / nearest) / light_one.sum()
shift_all = np.sum(light_all * np.sum(W_all * coulomb / neighbours, axis=1)
                   / W_sum) / light_all.sum()
decay = [sc.hbar / np.sqrt(2 * m * sc.m_e * E_D * sc.e) * 1e9
         for m in (m_long, m_trans)]
peak_aniso = [peak(4, G_main, a=length) for length in decay]
W_corr = recomb(grid) * (1 - overlap_len / grid)**2
peak_overlap = grid_peaks(W_corr, G_main)[1]
peak_refill = grid_peaks(recomb(grid), G_main * grid / r_peak)[1]
field_shift = coulomb * r_peak / sphere_radius(2 * N_D_cm3)**2
m_dos = (m_long * m_trans**2) ** (1 / 3) * sc.m_e


def log_release(T):
    states = 6 * (2 * np.pi * m_dos * sc.k * T / sc.h**2)**1.5 * 1e-6
    return np.log(capture_cm3_s * states) - E_D * sc.e / (sc.k * T)


T_limit = brentq(lambda T: log_release(T) - np.log(recomb(r_peak)), 5, 150)
assert T_use < T_limit
spec = spectra(recomb(grid), G_main)[1]
upper_half = coulomb / grid[spec > spec.max() / 2]
width = upper_half.max() - upper_half.min()

# ---- Printed numbers
print(f"lattice constant {lattice} nm, permittivity {eps_r}, gap {gap} eV")
print(f"donor, acceptor binding {E_D*1e3:.0f}, {E_A*1e3:.0f} meV")
print(f"W0 {W0:.1e} 1/s, refill rate G {G_main:.0f} 1/s")
print(f"acceptors {N_A_cm3:.1e}, donors {N_D_cm3:.1e} cm^-3")
print(f"Coulomb constant C {coulomb:.4f} eV nm")
print(f"donor radius a {a_don:.3f} nm, acceptor radius {a_acc:.3f} nm")
print(f"sphere radius R {R_acc:.2f} nm")
print(f"binding limit r_c {r_bound:.3f} nm")
print(f"acceptor sites inside r_c {shell_sites[~allowed].sum()}")
print(f"donors with acceptor inside r_c "
      f"{shell_sites[~allowed].sum()*occupied:.2e}")
print(f"photon energy of distant pairs {E_far:.4f} eV")
for name, r in (("close", 1.5), ("peak", r_peak)):
    W = recomb(r)
    light = pair_density(r) * photon_rate(W, G_main)
    print(f"{name} pair: r {r:.2f} nm, energy {E_far+coulomb/r:.4f} eV")
    print(f"  W {W:.4g} 1/s, lifetime {1e3/W:.4g} ms")
    print(f"  photons per pair {photon_rate(W, G_main):.2f} 1/s")
    print(f"  pair density {pair_density(r):.5f} per nm")
    print(f"  emission {light:.4f} 1/s per nm per donor")
    print(f"  emission {light*r**2/coulomb/1e3:.5f} 1/s per meV per donor")
print(f"maximum per separation at r {r_sep:.2f} nm")
print("refill G (1/s), r max per nm (nm), r max per eV (nm), energy (eV):")
for G in sweep:
    r4 = peak(4, G)
    print(f"  {G:.0e}  {peak(2, G):.2f}  {r4:.2f}  {E_far+coulomb/r4:.4f}")
print(f"weak limit, per nm and per eV: {weak[0]:.2f}, {weak[1]:.2f} nm")
print(f"dilute saturated limit: {strong[0]:.2f}, {strong[1]:.2f} nm")
print(f"simulated photons per pair, r<3 nm: {near_per_pair:.1f} 1/s")
print(f"simulated photons per pair, 7.5-8.5 nm: {far_per_pair:.1f} 1/s")
print(f"simulated share of light from r<3 nm: {100*near_share:.1f} %")
print(f"strongest shell at G: r {line_main[0]:.2f} nm, {line_main[1]} sites")
print(f"strongest shell, saturated: r {line_sat[0]:.2f} nm, "
      f"{line_sat[1]} sites")
print(f"light from farther acceptors if allowed {100*other_share:.1f} %")
print(f"mean Coulomb shift, nearest only {shift_one*1e3:.1f} meV, "
      f"six acceptors {shift_all*1e3:.1f} meV")
print(f"rough electron masses {m_long}, {m_trans} m_e")
print(f"decay lengths {decay[0]:.2f}, {decay[1]:.2f} nm: "
      f"peak r {peak_aniso[0]:.2f}, {peak_aniso[1]:.2f} nm")
print(f"overlap length l {overlap_len:.3f} nm: peak r {peak_overlap:.2f} nm")
print(f"refill rate proportional to r: peak r {peak_refill:.2f} nm")
print(f"random-field energy shift {field_shift*1e3:.2f} meV")
print(f"rough capture coefficient {capture_cm3_s:.0e} cm^3/s")
print(f"thermal release equals W(peak) at {T_limit:.1f} K; use {T_use:.0f} K")
print(f"band width at half maximum {width*1e3:.1f} meV, "
      f"rough lowest phonon {phonon_min*1e3:.0f} meV")
print(f"acceptor overlap N^(1/3) a_acc "
      f"{(N_A_cm3*1e-21)**(1/3)*a_acc:.3f}")
print("success")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 84, in <module>
    assert abs(mean_ratio - 1) < 0.02
           ^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program, not in the physics. The list of lattice shells was meant to reach 10 nm, but distances are counted in quarters of the lattice constant and the cut-off of 46 such units is only 5 nm. The average over shells beyond 5 nm therefore rested on hardly any shells, and the later checks of empty spheres at 6 and 9 nm would have missed about 42% and 83% of their sites. The enumeration now extends to 92 units (10 nm); no formula, tested quantity or tolerance has changed.

Diff:

```diff
@@ -71,12 +71,15 @@
     assert abs(direct / tail - 1) < 2e-3
 
-# ---- Exact lattice shells of acceptor sites around a donor (quarter cells)
-idx = np.arange(-25, 25)
+# ---- Exact lattice shells of acceptor sites around a donor
+# coordinates in quarters of the lattice constant; 92 quarters are 10 nm
+reach = 92
+idx = np.arange(-47, 47)
 i, j, k = np.meshgrid(idx, idx, idx, indexing="ij")
 even = (i + j + k) % 2 == 0
 q = ((2 * i + 1)**2 + (2 * j + 1)**2 + (2 * k + 1)**2)[even]
-q = q[q <= 46**2]
+q = q[q <= reach**2]
 shell_q, shell_sites = np.unique(q, return_counts=True)
 shell_r = lattice / 4 * np.sqrt(shell_q)
+assert shell_r.max() > 9.9
 outer = shell_r > 5
 mean_ratio = np.mean(shell_sites[outer]
@@ -207,4 +210,5 @@
 
 def log_release(T):
+    # three equivalent valleys and two spins
     states = 6 * (2 * np.pi * m_dos * sc.k * T / sc.h**2)**1.5 * 1e-6
     return np.log(capture_cm3_s * states) - E_D * sc.e / (sc.k * T)
```

Output now:

```
lattice constant 0.436 nm, permittivity 9.7, gap 2.39 eV
donor, acceptor binding 54, 250 meV
W0 1.0e+06 1/s, refill rate G 100 1/s
acceptors 3.0e+17, donors 1.0e+16 cm^-3
Coulomb constant C 0.1484 eV nm
donor radius a 1.375 nm, acceptor radius 0.297 nm
sphere radius R 9.27 nm
binding limit r_c 0.488 nm
acceptor sites inside r_c 28
donors with acceptor inside r_c 1.74e-04
photon energy of distant pairs 2.0860 eV
close pair: r 1.50 nm, energy 2.1850 eV
  W 1.128e+05 1/s, lifetime 0.008869 ms
  photons per pair 99.91 1/s
  pair density 0.00845 per nm
  emission 0.8439 1/s per nm per donor
  emission 0.01279 1/s per meV per donor
peak pair: r 5.96 nm, energy 2.1109 eV
  W 171 1/s, lifetime 5.849 ms
  photons per pair 63.09 1/s
  pair density 0.10266 per nm
  emission 6.4773 1/s per nm per donor
  emission 1.55066 1/s per meV per donor
maximum per separation at r 5.31 nm
refill G (1/s), r max per nm (nm), r max per eV (nm), energy (eV):
  1e+00  7.39  8.31  2.1039
  1e+02  5.31  5.96  2.1109
  1e+04  2.99  3.74  2.1257
  1e+06  1.52  2.75  2.1401
  1e+08  1.37  2.70  2.1410
weak limit, per nm and per eV: 8.09, 10.20 nm
dilute saturated limit: 1.38, 2.75 nm
simulated photons per pair, r<3 nm: 99.5 1/s
simulated photons per pair, 7.5-8.5 nm: 8.6 1/s
simulated share of light from r<3 nm: 11.8 %
strongest shell at G: r 4.64 nm, 276 sites
strongest shell, saturated: r 0.84 nm, 36 sites
light from farther acceptors if allowed 6.9 %
mean Coulomb shift, nearest only 34.7 meV, six acceptors 34.1 meV
rough electron masses 0.68, 0.25 m_e
decay lengths 1.02, 1.68 nm: peak r 4.51, 7.08 nm
overlap length l 0.269 nm: peak r 5.92 nm
refill rate proportional to r: peak r 6.09 nm
random-field energy shift 1.69 meV
rough capture coefficient 1e-07 cm^3/s
thermal release equals W(peak) at 32.0 K; use 10 K
band width at half maximum 14.2 meV, rough lowest phonon 45 meV
acceptor overlap N^(1/3) a_acc 0.020
success
```
